# Fermi-Level-Dependent Donor Solubility and the Effect of Compensating Acceptors: a program that tests the result

```python
"""Donor solubility at fixed donor chemical potential, with compensation.

Result under test: ionised donors D = D_i*n_i/n, and with A acceptors
  D = f*(A/2 + sqrt(A^2/4 + n_i*(n_i + D_i))),  f = D_i/(D_i + n_i),
so that D rises with A while the net doping D - A falls.
n, p: electron and hole densities; n_i: intrinsic density;
D_i: ionised donor solubility when n = n_i. Densities are in cm^-3.
The general lattice statistics are tested against an exact sum over
neutral configurations, in which no Fermi level appears.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, gammaln

# ---------- exact neutral ensemble of a finite crystal (energies in kT) ----
SITES, BAND, GAP = 4000, 3000, 5.0
W_PLUS, W_NEUTRAL = 3.6, 0.05   # donor weights at zero Fermi energy


def log_binomial(total, chosen):
    return (gammaln(total + 1.0) - gammaln(chosen + 1.0)
            - gammaln(total - chosen + 1.0))


def neutral_ensemble(acceptors):
    """Mean total and neutral donor numbers, summed over neutral states."""
    holes = np.arange(601)[:, None]
    ions = np.arange(1601)[None, :]
    electrons = holes + ions - acceptors
    allowed = (electrons >= 0) & (electrons <= BAND)
    safe = np.clip(electrons, 0, BAND)
    log_weight = (log_binomial(BAND, safe) - GAP * safe
                  + log_binomial(BAND, holes) + log_binomial(SITES, ions)
                  + ions * np.log(W_PLUS)
                  + (SITES - ions) * np.log1p(W_NEUTRAL))
    log_weight = np.where(allowed, log_weight, -np.inf)
    weight = np.exp(log_weight - log_weight.max())
    weight /= weight.sum()
    mean_ions = (weight * ions).sum()
    mean_neutral = (SITES - mean_ions) * W_NEUTRAL / (1 + W_NEUTRAL)
    return mean_ions + mean_neutral, mean_neutral


def fermi_lattice(acceptors):
    """The same quantities, and the slope, from Fermi-level formulas."""
    def populations(fermi):
        z_plus = W_PLUS * np.exp(-fermi)
        norm = 1 + W_NEUTRAL + z_plus
        return (BAND * expit(fermi - GAP), BAND * expit(-fermi),
                SITES * z_plus / norm, SITES * W_NEUTRAL / norm)

    def charge(fermi):
        n, p, ions, _ = populations(fermi)
        return n + acceptors - p - ions

    n, p, ions, neutral = populations(brentq(charge, -20, 20, xtol=1e-13))
    total = ions + neutral
    slope = ions * (1 - total / SITES) / (
        n * (1 - n / BAND) + p * (1 - p / BAND) + ions * (1 - ions / SITES))
    return total, neutral, slope


print("Finite crystal: acceptors, donors (exact sum), donors (formula), slope")
previous = 0.0
for acc in (0, 300, 600):
    exact_total, exact_neutral = neutral_ensemble(acc)
    total, neutral, slope = fermi_lattice(acc)
    exact_slope = (neutral_ensemble(acc + 2)[0]
                   - neutral_ensemble(acc - 2)[0]) / 4
    assert abs(exact_total / total - 1) < 3e-3      # finite-size error ~ 1/N
    assert abs(exact_neutral / neutral - 1) < 3e-3
    assert abs(exact_slope / slope - 1) < 1e-2
    assert exact_total > previous
    previous = exact_total
    print(f"  {acc:4d} {exact_total:9.2f} {total:9.2f} {slope:7.4f}")

# ---------- silicon-like example, rough parameters -------------------------
T = 1273.0
GAP_EV, MASS_DOS, EPS_R, N_SITES = 0.75, 1.1, 11.7, 5.0e22
D_REF, A_EX = 4.0e19, 4.0e19
kT = const.k * T / const.e
N_C = 2 * (2 * np.pi * MASS_DOS * const.m_e * const.k * T
           / const.h**2)**1.5 * 1e-6
N_V = N_C                                           # equal masses chosen
N_I = np.sqrt(N_C * N_V) * np.exp(-GAP_EV / (2 * kT))
EPS = EPS_R * const.epsilon_0 / 100                 # F/cm


def calibrate(reference, n_i):
    n_ref = reference / 2 + np.sqrt(reference**2 / 4 + n_i**2)
    return reference * n_ref / n_i


def closed_form(acceptors, d_i, n_i):
    share = d_i / (d_i + n_i)
    return share * (acceptors / 2
                    + np.sqrt(acceptors**2 / 4 + n_i * (n_i + d_i)))


def root_donors(acceptors, d_i, n_i):
    """Ionised donors from a numerical root of charge neutrality."""
    def charge(log_n):
        n = np.exp(log_n)
        return n + acceptors - n_i**2 / n - d_i * n_i / n
    log_n = brentq(charge, np.log(1e10), np.log(1e25), xtol=1e-13)
    return d_i * n_i / np.exp(log_n)


D_I = calibrate(D_REF, N_I)
SHARE = D_I / (D_I + N_I)
assert abs(root_donors(0.0, D_I, N_I) / D_REF - 1) < 1e-9
print(f"Temperature {T:.0f} K, kT {kT:.5f} eV, gap {GAP_EV:.2f} eV")
print(f"DOS mass {MASS_DOS:.1f} m_e, permittivity {EPS_R:.1f}, "
      f"sites {N_SITES:.1e} cm^-3")
print(f"Band density of states N_c = N_v: {N_C:.3e} cm^-3")
print(f"Intrinsic density n_i: {N_I:.3e} cm^-3")
print(f"Donor solubility without acceptors: {D_REF:.2e} cm^-3")
print(f"Intrinsic-condition solubility D_i: {D_I:.3e} cm^-3, f {SHARE:.4f}")
print("A, donors D, net D-A, electrons n, holes p (cm^-3), slope dD/dA")
last_donors, last_net = 0.0, np.inf
for acc in (-2e19, 0.0, 1e19, 2e19, 4e19, 8e19):
    donors = closed_form(acc, D_I, N_I)
    assert abs(donors / root_donors(acc, D_I, N_I) - 1) < 1e-9
    n = D_I * N_I / donors
    p = N_I**2 / n
    slope = donors / (donors + n + p)
    step = 1e16
    numeric = (root_donors(acc + step, D_I, N_I)
               - root_donors(acc - step, D_I, N_I)) / (2 * step)
    assert abs(numeric / slope - 1) < 1e-5 and 0 < numeric < 1
    assert donors > last_donors and donors - acc < last_net
    last_donors, last_net = donors, donors - acc
    print(f"  {acc:9.2e} {donors:.3e} {donors - acc:.3e} "
          f"{n:.3e} {p:.3e} {slope:.4f}")
slope_zero = (root_donors(1e16, D_I, N_I)
              - root_donors(-1e16, D_I, N_I)) / 2e16
slope_large = (root_donors(1.01e22, D_I, N_I)
               - root_donors(0.99e22, D_I, N_I)) / 2e20
assert abs(slope_zero - SHARE / 2) < 1e-5
assert abs(slope_large - SHARE) < 1e-3
print(f"Slope limits: {slope_zero:.4f} at A=0, {slope_large:.4f} at A=1e22")

D_EX = closed_form(A_EX, D_I, N_I)
n_ex = D_I * N_I / D_EX
p_ex = N_I**2 / n_ex
n_ref = D_I * N_I / D_REF
shift = kT * np.log(n_ex / n_ref)
print(f"At A = {A_EX:.1e}: donors up {100*(D_EX/D_REF-1):.1f} %, "
      f"net doping down {100*(1-(D_EX-A_EX)/D_REF):.1f} %")
print(f"Fermi-level shift: {1000*shift:.1f} meV")

# ---------- neglected effect: Fermi-Dirac carriers -------------------------
t_grid = np.linspace(0, 9, 1801)


def fermi_half(eta):
    return 4 / np.sqrt(np.pi) * np.trapezoid(
        t_grid**2 * expit(eta - t_grid**2), t_grid) if hasattr(
        np, "trapezoid") else 4 / np.sqrt(np.pi) * np.trapz(
        t_grid**2 * expit(eta - t_grid**2), t_grid)


def fermi_minus_half(eta):
    values = expit(eta - t_grid**2)
    area = (values.sum() - (values[0] + values[-1]) / 2) * t_grid[1]
    return 2 / np.sqrt(np.pi) * area


def net_electrons(eta):
    return N_C * fermi_half(eta) - N_V * fermi_half(-eta - GAP_EV / kT)


eta_ref = brentq(lambda x: net_electrons(x) - D_REF, -12, 8, xtol=1e-13)


def degenerate_donors(acceptors):
    def charge(eta):
        return (net_electrons(eta) + acceptors
                - D_REF * np.exp(eta_ref - eta)) / D_REF
    eta = brentq(charge, -12, 8, xtol=1e-13)
    return D_REF * np.exp(eta_ref - eta), eta


d_fd, eta_fd = degenerate_donors(A_EX)
response = (N_C * fermi_minus_half(eta_fd)
            + N_V * fermi_minus_half(-eta_fd - GAP_EV / kT))
slope_fd = d_fd / (d_fd + response)
numeric_fd = (degenerate_donors(A_EX + 1e17)[0]
              - degenerate_donors(A_EX - 1e17)[0]) / 2e17
assert abs(numeric_fd / slope_fd - 1) < 1e-4
print(f"Donors at A = {A_EX:.1e} cm^-3, with one change at a time (cm^-3):")
print(f"  basic model                    {D_EX:.3e}")
print(f"  Fermi-Dirac carriers           {d_fd:.3e} (slope {slope_fd:.4f})")

# ---------- neglected effect: neutral bound donors -------------------------
BINDING, MASS_BOUND = 0.04, 0.3


def screening_nm(charges):
    return 1e7 * np.sqrt(EPS * kT / (const.e * charges))


bound_factor = 2 * np.exp(BINDING / kT) / N_C       # neutral = factor*n*D


def excess_total(ions):
    n = ions / 2 + np.sqrt(ions**2 / 4 + N_I**2)
    return ions * (1 + bound_factor * n) / D_REF - 1


ions_ref = brentq(excess_total, 1e17, D_REF)
d_i_bound = calibrate(ions_ref, N_I)
neutral_bound = bound_factor * d_i_bound * N_I
d_bound = root_donors(A_EX, d_i_bound, N_I) + neutral_bound
print(f"  bound neutral donors kept      {d_bound:.3e} "
      f"(neutral {neutral_bound:.3e})")


def bound_state_exists(ratio):
    """Node of the zero-energy s wave; ratio = screening length/Bohr radius."""
    def equation(r, u):
        return [u[1], -2 * np.exp(-r / ratio) / r * u[0]]
    result = solve_ivp(equation, (1e-6, 300), [1e-6, 1.0],
                       rtol=1e-9, atol=1e-12)
    return result.y[0].min() < 0 or result.y[1, -1] < 0


bohr_nm = (const.physical_constants["Bohr radius"][0] * 1e9
           * EPS_R / MASS_BOUND)
carrier_screen = screening_nm(n_ex + p_ex)
assert bound_state_exists(1.2)
assert not bound_state_exists(carrier_screen / bohr_nm)
threshold_low, threshold_high = 0.5, 1.2
for _ in range(10):
    middle = (threshold_low + threshold_high) / 2
    if bound_state_exists(middle):
        threshold_high = middle
    else:
        threshold_low = middle

# ---------- neglected effect: Coulomb correlation (Debye-Hueckel) ----------
bjerrum_nm = 1e7 * const.e / (4 * np.pi * EPS * kT)
inverse_intrinsic = 1 / screening_nm(2 * N_I)
inverse_ref = inverse_intrinsic
for _ in range(300):
    pair_product = N_I**2 * np.exp(
        bjerrum_nm * (inverse_ref - inverse_intrinsic))
    n_dh = D_REF / 2 + np.sqrt(D_REF**2 / 4 + pair_product)
    inverse_ref = 1 / screening_nm(n_dh + pair_product / n_dh + D_REF)
donor_product_ref = n_dh * D_REF
inverse = inverse_ref
for _ in range(300):
    old_inverse = inverse
    pair_product = N_I**2 * np.exp(
        bjerrum_nm * (inverse - inverse_intrinsic))
    donor_product = donor_product_ref * np.exp(
        bjerrum_nm * (inverse - inverse_ref))
    n_dh = -A_EX / 2 + np.sqrt(A_EX**2 / 4 + pair_product + donor_product)
    d_dh = donor_product / n_dh
    inverse = 1 / screening_nm(n_dh + pair_product / n_dh + d_dh + A_EX)
assert abs(inverse / old_inverse - 1) < 1e-10
print(f"  Debye-Hueckel correlation      {d_dh:.3e}")

# ---------- neglected effect: donor-acceptor pairs -------------------------
BOND_NM = 0.235
pair_energy = bjerrum_nm * kT / BOND_NM
pair_constant = 4 / N_SITES * np.exp(pair_energy / kT)


def pair_charge(log_n):
    n = np.exp(log_n)
    ions = D_I * N_I / n
    return n + A_EX / (1 + pair_constant * ions) - N_I**2 / n - ions


n_pair = np.exp(brentq(pair_charge, np.log(1e15), np.log(1e22), xtol=1e-13))
ions_pair = D_I * N_I / n_pair
pairs = A_EX * pair_constant * ions_pair / (1 + pair_constant * ions_pair)
d_pair = ions_pair + pairs
assert d_pair > D_EX
print(f"  nearest-neighbour pairs        {d_pair:.3e} (pairs {pairs:.3e})")

# ---------- remaining sizes ------------------------------------------------
d_low = closed_form(A_EX, calibrate(D_REF, N_I / 2), N_I / 2)
d_high = closed_form(A_EX, calibrate(D_REF, 2 * N_I), 2 * N_I)
print(f"  n_i halved                     {d_low:.3e}")
print(f"  n_i doubled                    {d_high:.3e}")
for changed in (d_fd, d_bound, d_dh, d_pair, d_low, d_high):
    assert changed > D_REF
BULK_GPA, VOLUME_A3 = 98.0, 10.0
elastic_mev = (1000 * BULK_GPA * 1e9 * (VOLUME_A3 * 1e-30)**2
               * A_EX * 1e6 / const.e)
print(f"Pair binding, unscreened at {BOND_NM} nm: {pair_energy:.3f} eV")
print(f"Bound-donor inputs: binding {BINDING:.2f} eV, mass {MASS_BOUND:.1f}")
print(f"Carrier screening length {carrier_screen:.2f} nm, "
      f"donor Bohr radius {bohr_nm:.2f} nm")
print(f"Their ratio {carrier_screen/bohr_nm:.3f}; bound state needs "
      f"more than {threshold_high:.3f}")
print(f"Bjerrum length {bjerrum_nm:.3f} nm, "
      f"Debye-Hueckel length {1/inverse:.3f} nm")
print(f"Sites blocked by acceptors: {100*A_EX/N_SITES:.3f} %")
print(f"Elastic inputs: {BULK_GPA:.0f} GPa, {VOLUME_A3:.0f} cubic angstrom")
print(f"Elastic interaction scale: {elastic_mev:.2f} meV")
print(f"Screening length with mobile donors: "
      f"{screening_nm(n_ex + p_ex + D_EX):.2f} nm")
print("verified")
```

Printed output:

```
Finite crystal: acceptors, donors (exact sum), donors (formula), slope
     0    580.03    580.17  0.3970
   300    712.43    712.55  0.4831
   600    867.92    868.01  0.5494
Temperature 1273 K, kT 0.10970 eV, gap 0.75 eV
DOS mass 1.1 m_e, permittivity 11.7, sites 5.0e+22 cm^-3
Band density of states N_c = N_v: 2.531e+20 cm^-3
Intrinsic density n_i: 8.291e+18 cm^-3
Donor solubility without acceptors: 4.00e+19 cm^-3
Intrinsic-condition solubility D_i: 2.009e+20 cm^-3, f 0.9604
A, donors D, net D-A, electrons n, holes p (cm^-3), slope dD/dA
  -2.00e+19 3.153e+19 5.153e+19 5.283e+19 1.301e+18 0.3681
   0.00e+00 4.000e+19 4.000e+19 4.165e+19 1.650e+18 0.4802
   1.00e+19 4.509e+19 3.509e+19 3.695e+19 1.860e+18 0.5374
   2.00e+19 5.074e+19 3.074e+19 3.283e+19 2.094e+18 0.5923
   4.00e+19 6.358e+19 2.358e+19 2.620e+19 2.623e+18 0.6880
   8.00e+19 9.387e+19 1.387e+19 1.775e+19 3.873e+18 0.8128
Slope limits: 0.4802 at A=0, 0.9604 at A=1e22
At A = 4.0e+19: donors up 59.0 %, net doping down 41.0 %
Fermi-level shift: -50.8 meV
Donors at A = 4.0e+19 cm^-3, with one change at a time (cm^-3):
  basic model                    6.358e+19
  Fermi-Dirac carriers           6.402e+19 (slope 0.6954)
  bound neutral donors kept      6.402e+19 (neutral 1.058e+19)
  Debye-Hueckel correlation      7.105e+19
  nearest-neighbour pairs        6.825e+19 (pairs 1.364e+19)
  n_i halved                     6.442e+19
  n_i doubled                    6.102e+19
Pair binding, unscreened at 0.235 nm: 0.524 eV
Bound-donor inputs: binding 0.04 eV, mass 0.3
Carrier screening length 1.57 nm, donor Bohr radius 2.06 nm
Their ratio 0.760; bound state needs more than 0.840
Bjerrum length 1.122 nm, Debye-Hueckel length 0.680 nm
Sites blocked by acceptors: 0.080 %
Elastic inputs: 98 GPa, 10 cubic angstrom
Elastic interaction scale: 2.45 meV
Screening length with mobile donors: 0.88 nm
verified
```
